# How OOH–OH scaling sets a minimum overpotential

**Student:** I want a metal site in nitrogenated carbon that evolves oxygen with no overpotential. There are three adsorbed intermediates, so I have three binding energies to tune. What stops me?

**Lecturer:** A link between two of the three. Let me fix the reaction first, so that we can see where the link bites. One site, written $\ast$, passes through four steps, each of which releases one proton and one electron:

1. $\mathrm{H_2O} + {\ast} \to \mathrm{OH}^{\ast} + \mathrm{H^+} + e^-$
2. $\mathrm{OH}^{\ast} \to \mathrm{O}^{\ast} + \mathrm{H^+} + e^-$
3. $\mathrm{O}^{\ast} + \mathrm{H_2O} \to \mathrm{OOH}^{\ast} + \mathrm{H^+} + e^-$
4. $\mathrm{OOH}^{\ast} \to {\ast} + \mathrm{O_2} + \mathrm{H^+} + e^-$

Oxygen evolution (OER) runs them forwards, and oxygen reduction (ORR) runs them backwards.

**Student:** And the energies are measured from where?

**Lecturer:** $G(\mathrm{OH})$, $G(\mathrm{O})$ and $G(\mathrm{OOH})$ are the free energies of forming each adsorbate from the bare site and liquid water, with the surplus hydrogen leaving as $\mathrm{H_2}$ gas. A higher value means weaker binding. The potential $U$ is taken against the reversible hydrogen electrode, so at $U=0$ a pair $\mathrm{H^+}+e^-$ has the free energy of $\tfrac12\mathrm{H_2}$. We take the adsorption free energies to be independent of $U$.

Let $W$ be the free energy of $2\,\mathrm{H_2O}\to\mathrm{O_2}+2\,\mathrm{H_2}$, and $e$ the positive elementary charge. Four electrons pass, so the equilibrium potential $U_0$ obeys $W=4eU_0$. With an assumed $U_0$ of 1.23 V, $W$ is 4.92 eV.

## Problem 1: From free energies to potentials

*Find the free energy of each step at potential $U$. Then find the lowest potential at which no OER step is uphill, and the highest at which no ORR step is uphill.*

**Solution.**

**Lecturer:** Subtract neighbouring levels at $U=0$. With $y=G(\mathrm{OH})$ and $x=G(\mathrm{O})-G(\mathrm{OH})$,

$$\Delta G_1=y,\quad \Delta G_2=x,\quad \Delta G_3=G(\mathrm{OOH})-G(\mathrm{O}),\quad \Delta G_4=W-G(\mathrm{OOH}).$$

At potential $U$ the released electron has its free energy lowered by $eU$. Each forward step therefore costs $\Delta G_i-eU$, and each backward step costs $eU-\Delta G_i$. Requiring that no cost be positive gives the two limiting potentials

$$U_{\rm OER}=\frac{\max_i\Delta G_i}{e},\qquad U_{\rm ORR}=\frac{\min_i\Delta G_i}{e}.$$

The overpotentials are defined as $\eta_{\rm OER}=U_{\rm OER}-U_0$ and $\eta_{\rm ORR}=U_0-U_{\rm ORR}$.

**Student:** "Not uphill" is not a rate. Where are the activation barriers?

**Lecturer:** They do not enter this definition. Here $\eta$ is a thermodynamic quantity, and every bound we derive is a bound on that quantity, not on a current.

## Problem 2: Three free binding energies

*Suppose all three adsorption free energies can be chosen at will. What is the smallest $\eta_{\rm OER}$?*

**Solution.**

**Student:** I can do this one. The adsorbate energies cancel in the sum, so

$$\Delta G_1+\Delta G_2+\Delta G_3+\Delta G_4=W.$$

The largest of four numbers is at least their mean, $W/4=eU_0$. Hence $\eta_{\rm OER}\ge 0$, and zero is reached when all four steps equal $eU_0$. That is my perfect catalyst.

**Lecturer:** Correct. Now write down what it demands of the adsorbates.

**Student:** The levels have to climb in equal stairs: $G(\mathrm{OH})=eU_0$, $G(\mathrm{O})=2eU_0$, $G(\mathrm{OOH})=3eU_0$.

**Lecturer:** So $G(\mathrm{OOH})-G(\mathrm{OH})$ must equal $2eU_0=W/2$, which is 2.46 eV. Keep that number in mind.

## Problem 3: The scaling relation enters

*Let every site considered obey $G(\mathrm{OOH})=G(\mathrm{OH})+S$ with the same constant $S$, assumed to be 3.2 eV. Find the lower bound on $\eta_{\rm OER}$ and the value of $x$ at which it can be reached.*

**Solution.**

**Lecturer:** Insert the relation into the four steps:

$$\Delta G_1=y,\quad \Delta G_2=x,\quad \Delta G_3=S-x,\quad \Delta G_4=W-S-y.$$

Look at the middle pair.

**Student:** They add up to $S$, whatever $x$ is. If I make one cheaper, the other gets dearer by the same amount.

**Lecturer:** And the larger of the two is

$$\max(x,\,S-x)=\frac S2+\left|x-\frac S2\right|.$$

The largest of all four steps is at least the larger of these two, so

$$\eta_{\rm OER}\;\ge\;\frac{\max(x,\,S-x)}{e}-U_0\;\ge\;\frac{S}{2e}-U_0 .$$

The first relation is an equality when a middle step is the largest of the four. The second is an equality at $x=S/2$, which is 1.60 eV. The floor is 0.37 V.

**Student:** I object. Choose $x=eU_0$ instead. Then step 2 costs nothing at the equilibrium potential.

**Lecturer:** Follow the other half of the pair. Step 3 then has $\Delta G_3=S-eU_0$, which is 1.97 eV. The overpotential is at least $S/e-2U_0$, or 0.74 V, twice the floor. You have repaired one step and sent the whole bill to its neighbour.

## Problem 4: Can the floor be reached?

*Set $x=S/2$. For which values of $G(\mathrm{OH})$ does $\eta_{\rm OER}$ equal its floor?*

**Solution.**

**Lecturer:** The outer steps must not exceed the middle ones. That means $y\le S/2$ and $W-S-y\le S/2$, or together

$$W-\frac{3S}{2}\;\le\;G(\mathrm{OH})\;\le\;\frac S2 .$$

In numbers, $G(\mathrm{OH})$ may lie anywhere from 0.12 eV to 1.60 eV.

**Student:** That is a wide window. So the binding of OH does not matter for oxygen evolution?

**Lecturer:** Inside the window, at fixed $x$, it does not change $\eta_{\rm OER}$. But fixed $x$ means that $G(\mathrm{O})$ has to move together with $G(\mathrm{OH})$. Outside the window an outer step takes over. Try $G(\mathrm{OH})=0$.

**Student:** Then step 4 costs $W-S$, which is 1.72 eV. That is more than $S/2$, so $\eta_{\rm OER}$ rises to 0.49 V.

**Lecturer:** So the formula with $\max(x,S-x)$ gives the overpotential itself when a middle step limits. As a lower bound it holds in either case.

## Problem 5: The same link, read backwards

*Find the highest ORR limiting potential under the same scaling relation, the conditions for reaching it, and the smallest $\eta_{\rm ORR}$. Can one site be optimal in both directions?*

**Solution.**

**Lecturer:** For reduction the smallest $\Delta G_i$ counts. Which pair do you look at now?

**Student:** The outer pair. It adds up to $W-S$, which is less than $S$ here, so its smaller member is the one under pressure:

$$U_{\rm ORR}\le\frac{\min(y,\,W-S-y)}{e}=\frac1e\left(\frac{W-S}{2}-\left|y-\frac{W-S}{2}\right|\right)\le\frac{W-S}{2e}.$$

The ceiling is 0.86 V, and it is reached at $G(\mathrm{OH})=(W-S)/2$, which is 0.86 eV.

**Lecturer:** Reached on one condition that you left out.

**Student:** The middle steps must not be smaller still. So $x\ge(W-S)/2$ and $S-x\ge(W-S)/2$, which gives

$$\frac{W-S}{2}\le x\le\frac{3S-W}{2}.$$

That runs from 0.86 eV to 2.34 eV.

**Lecturer:** Now the overpotential. With $W=4eU_0$,

$$\eta_{\rm ORR}\ge U_0-\frac{W-S}{2e}=\frac{S}{2e}-U_0 .$$

**Student:** That is 0.37 V, the OER floor again. A coincidence of the numbers?

**Lecturer:** No, it follows from the sum. All four steps average $eU_0$. If the middle pair averages a certain amount above $eU_0$, the outer pair averages the same amount below it. The first excess is the OER floor, and the second deficit is the ORR floor.

One site can reach both. Take $x=S/2$ and $G(\mathrm{OH})=(W-S)/2$. Each value lies inside the window that the other reaction requires. Adding the two gives

$$G(\mathrm{O})=\frac{W-S}{2}+\frac S2=\frac W2,$$

and $S$ has dropped out. Even at this optimum the two limiting potentials stay apart, since

$$U_{\rm OER}-U_{\rm ORR}\ge\frac{1}{e}\left(S-\frac W2\right),$$

which is 0.74 V.

**Student:** All of this hangs on your assumed $S$. Suppose it is off by an assumed 0.2 eV either way.

**Lecturer:** The floor moves by half the change in $S$. It would lie between 0.27 V and 0.47 V. To bring it to zero, $S$ must fall to $W/2$, the number from Problem 2.

**Student:** And if I push $S$ below that?

**Lecturer:** The pairs exchange roles. The largest step is at least as large as both pair averages, $S/2$ and $(W-S)/2$, and the smallest step is at most as large as either. So for any $S$

$$\eta_{\rm OER}^{\min}=\eta_{\rm ORR}^{\min}=\frac{1}{2e}\left|S-\frac W2\right| .$$

Below $W/2$ the floor rises again.

## Problem 6: Fe and Co sites in nitrogenated carbon

*Describe an Fe site and a Co site in nitrogen-doped carbon by two model sites that obey the scaling relation above. For the Fe model assume $G(\mathrm{OH})$ = 0.6 eV and $G(\mathrm{O})$ = 1.7 eV. For the Co model assume 1.0 eV and 2.8 eV. Find both overpotentials of each site, the limiting steps, and the shifts that would bring each site to both floors. Then put both kinds of site on one carbon sheet.*

**Solution.**

**Student:** I fill in the four steps at $U=0$ and read off the largest and the smallest.

| Quantity | Fe model | Co model |
|---|---|---|
| $\Delta G_1$ (eV) | 0.60 | 1.00 |
| $\Delta G_2$ (eV) | 1.10 | 1.80 |
| $\Delta G_3$ (eV) | 2.10 | 1.40 |
| $\Delta G_4$ (eV) | 1.12 | 0.72 |
| $U_{\rm OER}$ (V) | 2.10 | 1.80 |
| $\eta_{\rm OER}$ (V) | 0.87 | 0.57 |
| $U_{\rm ORR}$ (V) | 0.60 | 0.72 |
| $\eta_{\rm ORR}$ (V) | 0.63 | 0.51 |

In the Fe model, OER is limited by step 3, the formation of OOH, and ORR by step 1 run backwards, the removal of OH. In the Co model, OER is limited by step 2, and ORR by step 4 run backwards, the uptake of $\mathrm{O_2}$ as OOH.

**Lecturer:** So a middle step limits OER and an outer step limits ORR on both sites. Then the earlier formulas split each overpotential into the floor and a distance from the optimum:

$$\eta_{\rm OER}=\left(\frac{S}{2e}-U_0\right)+\frac{|x-S/2|}{e},\qquad \eta_{\rm ORR}=\left(\frac{S}{2e}-U_0\right)+\frac{|y-(W-S)/2|}{e}.$$

For OER the second term is 0.50 V in the Fe model and 0.20 V in the Co model. For ORR it is 0.26 V and 0.14 V. Tuning a site can remove the second term. The first stays as long as $S$ stays.

**Student:** Then the shifts follow from the optimum of Problem 5. The Fe model needs $G(\mathrm{OH})$ raised by 0.26 eV and $G(\mathrm{O})$ raised by 0.76 eV. It binds both too strongly. The Co model needs them lowered by 0.14 eV and 0.34 eV. It binds both too weakly.

**Lecturer:** Those verdicts belong to the two models, because the adsorption free energies were assumed.

**Student:** One last attempt. I put both metals on the same sheet and let each do what it does best. Surely two kinds of site can beat a floor derived for one?

**Lecturer:** Let each site complete all four steps by itself, with no intermediate passed to a neighbour. The sheet then starts OER at the lower of the two values of $U_{\rm OER}$, and it sustains ORR up to the higher of the two values of $U_{\rm ORR}$.

**Student:** Both come from the Co model: 1.80 V and 0.72 V. The Fe sites improve neither.

**Lecturer:** And with any other pair of sites that obey the same scaling relation, each $U_{\rm OER}$ is at least $S/(2e)$ and each $U_{\rm ORR}$ at most $(W-S)/(2e)$. Picking the best of several sites cannot cross a bound that every one of them obeys. To get below 0.37 V in either direction under these premises, you have to change $G(\mathrm{OOH})-G(\mathrm{OH})$ itself.